# Josephson diode efficiency from two harmonics

Dear colleague,

If your Nb/NiTe$_2$/Nb junction is described by a single uniform phase and two harmonics of the supercurrent, the second much smaller than the first, its diode efficiency is fixed, to leading order, by two numbers: the relative size of the second harmonic, and one phase that no choice of phase origin removes. I derive this below in two ways, first by following the extrema of the current, then by enclosing them between bounds. The numerical example is a model junction of this kind with assumed harmonics, so its numbers belong to the model.

## Conventions

Let $\chi$ be the gauge-invariant phase difference between the two Nb electrodes. I treat it as one classical variable, uniform across the junction, and keep two harmonics of the supercurrent:
$$I(\chi)=I_1\sin(\chi+\alpha_1)+I_2\sin(2\chi+\alpha_2),\qquad I_1>0 .$$
The amplitude $I_2$ is real and may have either sign. With $\varphi=\chi+\alpha_1$ this becomes
$$I=I_1\sin\varphi+I_2\sin(2\varphi+\delta),\qquad \delta=\alpha_2-2\alpha_1 .$$
The shift moves the curve along the phase axis and leaves its highest and lowest values unchanged. The critical currents therefore depend on $\alpha_1$ and $\alpha_2$ through $\delta$ alone.

I define the critical currents as the limits of the static supercurrent,
$$I_c^+=\max_\varphi I,\qquad |I_c^-|=-\min_\varphi I,\qquad \eta=\frac{I_c^+-|I_c^-|}{I_c^++|I_c^-|}.$$
The average of $I$ over a period is zero and $I$ does not vanish identically, so the maximum is positive and the minimum negative. I also write
$$r=\frac{I_2}{I_1},\qquad s=\sin\delta,\qquad c=\cos\delta .$$

For $r=0$ the current is a shifted sine. Its maximum is $I_1$ and its minimum is $-I_1$, whatever $\alpha_1$ is, so $\eta=0$. A phase shift of the first harmonic alone makes no diode.

The result to be derived, for $|r|\ll1$, is
$$I_c^+\simeq I_1-I_2\sin\delta,\qquad |I_c^-|\simeq I_1+I_2\sin\delta,\qquad \boxed{\eta\simeq-\frac{I_2}{I_1}\sin\delta}$$
to first order in $r$.

## First derivation: following the extrema

**How many extrema there are.** Setting $dI/d\varphi=0$ gives
$$\cos\varphi=-2r\cos(2\varphi+\delta),$$
so every stationary phase satisfies $|\cos\varphi|\le2|r|$. Let $|r|<1/(2\sqrt5)$. The allowed phases then form two separate arcs, one around $\pi/2$ and one around $-\pi/2$, and on both $|\sin\varphi|\ge\sqrt{1-4r^2}$.

On the arc around $\pi/2$ the second derivative obeys
$$\frac{1}{I_1}\frac{d^2I}{d\varphi^2}=-\sin\varphi-4r\sin(2\varphi+\delta)\le-\sqrt{1-4r^2}+4|r|<0 .$$
The last inequality is equivalent to $|r|<1/(2\sqrt5)$. The slope falls strictly along this arc, so it vanishes there at most once, and a stationary point there is a maximum. On the other arc the signs are reversed, so a stationary point there is a minimum, and there is at most one. A continuous periodic function has a highest and a lowest value, and both are stationary here. The first arc thus holds the global maximum and the second the global minimum.

**Where the maximum lies.** Put $\varphi=\pi/2+x$. Then
$$\frac{I}{I_1}=h(x,r)=\cos x-r\sin(2x+\delta),$$
and the stationary condition is
$$\sin x+2r\cos(2x+\delta)=0 .$$
At $r=0$ the root on this arc is $x=0$. The second derivative of $h$ does not vanish at the maximum, so the implicit function theorem makes the root a smooth function $x(r)$. Differentiating the condition with respect to $r$ at $r=0$ gives $x'(0)+2\cos\delta=0$, hence
$$x(r)=-2rc+O(r^2).$$

**The height of the maximum.** The function $h$ is stationary in $x$ at $x(r)$. An error of order $r^2$ in the position therefore changes the height by order $r^4$. It is enough to insert $x=-2rc$:
$$h=\cos(2rc)-r\sin(\delta-4rc).$$
The two parts expand as
$$\cos(2rc)=1-2r^2c^2+O(r^4),$$
$$-r\sin(\delta-4rc)=-rs+4r^2c^2+8r^3sc^2+O(r^4).$$
Their sum is
$$\frac{I_c^+}{I_1}=g(r)=1-rs+2r^2c^2+8r^3sc^2+O(r^4).$$

**The minimum from the maximum.** Moving $\varphi$ by $\pi$ reverses the first harmonic and keeps the second:
$$I(\varphi+\pi)=-I_1\left[\sin\varphi-r\sin(2\varphi+\delta)\right].$$
The lowest value of the left side is minus the highest value of the bracket times $I_1$. The bracket is the original function with $r$ replaced by $-r$, so $|I_c^-|=I_1\,g(-r)$, or
$$\frac{|I_c^-|}{I_1}=1+rs+2r^2c^2-8r^3sc^2+O(r^4).$$

**The efficiency.** In the difference the even powers cancel, and in the sum the odd ones do:
$$\eta=\frac{g(r)-g(-r)}{g(r)+g(-r)}=\frac{-rs+8r^3sc^2+O(r^5)}{1+2r^2c^2+O(r^4)} .$$
Expanding the denominator gives
$$\eta=-r\sin\delta\left(1-2r^2\cos^2\delta-8r^2\cos^2\delta\right)+O(r^5).$$
The leading term is the boxed result. The second-order rise of both critical currents is the same, so it drops out of their difference, and the first correction to $\eta$ is cubic in $r$.

## Second derivation: bounds without derivatives

This route starts again from the current-phase relation and uses neither stationary points nor a power series. It encloses each critical current between two expressions that share the same first-order term.

**A lower bound on the forward current.** A maximum is at least as large as the value at any chosen phase. At $\varphi=\pi/2$ the second harmonic contributes $I_2\sin(\pi+\delta)=-I_2s$, so
$$\frac{I_c^+}{I_1}\ge1-rs .$$

**An upper bound on the forward current.** Measure the phase from the trial point again, $\varphi=\pi/2+x$. The identities
$$1-\cos x=2\sin^2\frac{x}{2},\qquad \sin(2x+\delta)-\sin\delta=2\sin x\cos(x+\delta)$$
turn the excess over the trial value into
$$\frac{I}{I_1}-(1-rs)=-2\sin^2\frac{x}{2}-2r\sin x\cos(x+\delta).$$
Let $u=|\sin(x/2)|$. Since $|\sin x|=2|\sin(x/2)\cos(x/2)|\le2u$ and $|\cos(x+\delta)|\le1$, the excess is at most
$$-2u^2+4|r|u=2r^2-2(u-|r|)^2\le2r^2 .$$
This holds for every $x$. The first harmonic loses quadratically in the distance from the trial phase, while the second can gain at most linearly with a slope proportional to $|r|$. The largest possible net gain is therefore of second order. Hence
$$\frac{I_c^+}{I_1}=1-rs+e_+,\qquad 0\le e_+\le2r^2 .$$

**The same for the reverse current.** Now put $\varphi=-\pi/2+x$. The first harmonic gives $-\cos x$ and the second $-r\sin(2x+\delta)$, so
$$-\frac{I}{I_1}=\cos x+r\sin(2x+\delta).$$
At $x=0$ this equals $1+rs$, which is a lower bound on $|I_c^-|/I_1$. The excess over that value is
$$-2\sin^2\frac{x}{2}+2r\sin x\cos(x+\delta)\le-2u^2+4|r|u\le2r^2,$$
and therefore
$$\frac{|I_c^-|}{I_1}=1+rs+e_-,\qquad 0\le e_-\le2r^2 .$$

**The efficiency.** Inserting both results in the definition gives
$$\eta=\frac{-2rs+e_+-e_-}{2+e_++e_-},$$
and adding $rs$ to both sides gives
$$\eta+rs=\frac{(1+rs)\,e_+-(1-rs)\,e_-}{2+e_++e_-}.$$
Take $|r|\le1$. Both factors $1\pm rs$ are then non-negative and at most $1+|r|$. The numerator is a difference of two non-negative terms, each at most $2r^2(1+|r|)$, and the denominator is at least 2. So
$$\left|\eta+\frac{I_2}{I_1}\sin\delta\right|\le r^2(1+|r|).$$
The right side vanishes faster than $r$ as $r\to0$, which proves the boxed result a second time.

## A case that can be solved in closed form

For $\delta=\pi/2$ the maximum can be found for finite $r$. With $y=\cos x$ the forward current is
$$\frac{I}{I_1}=y-r(2y^2-1),\qquad -1\le y\le1 .$$
Its derivative with respect to $y$ is $1-4ry$, which is non-negative on the whole interval when $|r|\le1/4$. The maximum is then at $y=1$, and $I_c^+=I_1(1-r)$. Replacing $r$ by $-r$ gives $|I_c^-|=I_1(1+r)$, so $\eta=-r$. Both derivations agree with this: the cubic correction of the first contains $\cos^2\delta=0$, and the bound of the second is satisfied.

## What time reversal does

Let $B$ stand for the applied field together with every magnetisation in the junction. Time reversal changes the signs of the current, the phase and $B$, so equilibrium supercurrents obey
$$I(\chi;B)=-I(-\chi;-B).$$
Taking the maximum over $\chi$ on both sides gives $I_c^+(B)=|I_c^-(-B)|$, and exchanging $B$ and $-B$ gives the companion relation. Therefore
$$\eta(-B)=-\eta(B).$$
This follows without any expansion in $r$. It gives you a test: reverse the field and all magnetisations together, and the part of the measured $\eta$ that fails to change sign does not come from this equilibrium current-phase relation.

If the junction itself is time-reversal symmetric, then $B=0$ and $I(-\chi)=-I(\chi)$, which forces $\eta=0$. In terms of the harmonics,
$$I(\chi)+I(-\chi)=2I_1\sin\alpha_1\cos\chi+2I_2\sin\alpha_2\cos2\chi .$$
For this to vanish at all $\chi$ with $I_2\ne0$, both $\alpha_1$ and $\alpha_2$ must be multiples of $\pi$. Then $\delta$ is a multiple of $\pi$ too, and $\sin\delta=0$.

The converse fails. With $\alpha_2=2\alpha_1$ and $\alpha_1$ not a multiple of $\pi$, the relation $I(-\chi)=-I(\chi)$ is broken, yet $\delta=0$. The current is then odd in the shifted phase $\varphi$, so its extrema are equal in size and $\eta=0$. A diode effect needs a phase mismatch between the harmonics, and a common displacement of the whole curve does not supply it.

## Numbers for a model junction

Take assumed amplitudes $I_1=$ 0.1 mA and $I_2=$ 0.01 mA, and an assumed phase $\delta=$ 60°. The ratio is $r=$ 0.10, which lies inside the range of both derivations. The last row of the table comes from solving the stationary condition numerically.

| Evaluation | $I_c^+$ (mA) | $\lvert I_c^-\rvert$ (mA) | $\eta$ |
|---|---|---|---|
| First order in $r$ | 0.09134 | 0.1087 | −0.08660 |
| Third order in $r$ | 0.09201 | 0.1090 | −0.08444 |
| Numerical extrema | 0.09208 | 0.1090 | −0.08427 |

In the third-order row $\eta$ is the expanded formula of the first derivation. The second derivation allows a departure of at most 0.011 from the first-order efficiency; the numerical departure is 0.0023.

Now apply a bias of magnitude 0.1 mA. It exceeds the forward critical current and stays below the reverse one. By continuity, $I(\varphi)$ takes every value between its minimum and its maximum, so the negative bias has a solution with constant phase and zero voltage. The positive bias has none. If it is to be carried, the phase must move, and $V=\frac{\hbar}{2e}\frac{d\varphi}{dt}$ then requires a voltage. The negative sign of $\eta$ thus means that the reverse direction is the easier one for supercurrent.

## What you can extract

If the two-harmonic relation describes your junction, the half difference and half sum of its critical currents are
$$\frac{I_c^+-|I_c^-|}{2}=-I_2\sin\delta+O(I_1r^3),\qquad \frac{I_c^++|I_c^-|}{2}=I_1\left(1+2r^2\cos^2\delta\right)+O(I_1r^4).$$
To first order in $r$ the pair gives $I_1$ and the product $I_2\sin\delta$. It does not separate $I_2$ from $\delta$. Because $|\sin\delta|\le1$, the efficiency does set a leading-order lower limit, $|I_2/I_1|\ge|\eta|$.

## What each route assumes

Both routes assume a single classical phase, two harmonics with $I_1>0$, and critical currents equal to the extrema of the static current-phase relation. Neither needs a microscopic model of the NiTe$_2$ link, because its properties enter through $I_1$, $I_2$ and $\delta$.

- **Following the extrema** further assumes $|r|<1/(2\sqrt5)$, which guarantees one maximum and one minimum, each moving smoothly with $r$. The series then needs small $r$. In return it yields the cubic correction.
- **Bounding the extrema** needs no smooth dependence on $r$ and no count of stationary points. The bounds on the two critical currents hold for every real $r$, and the stated bound on $\eta$ uses $|r|\le1$. It yields a guaranteed error limit in place of the next coefficient.